# A Green-Function Transport Solver with Analytic Lead Self-Energies: a numerical check

```python
"""One-dimensional effective-mass Green-function transport on a lattice.

Result under test: with on-site energy 2t+U_j, hopping -t and lead self-energy
-t*exp(ika), a uniform wire has transmission T=1 inside the band, and N sites
at height V between equal leads have
    1/T = 1 + (V/2t)^2 sin^2(N q a) / (sin^2(k a) sin^2(q a)),
    E = 2t(1-cos ka),  E-V = 2t(1-cos qa)  (q imaginary below the barrier top).
Symbols: a grid spacing, t = hbar^2/(2 m a^2), E energy above the lead band
bottom, G retarded Green function, Gamma = -2 Im(self-energy).
Device energies are in eV and lengths in nm; lattice tests use t=1.
"""
import cmath
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e), eV nm^2


def bloch_factor(E, U_lead, t):
    """exp(ika) of the outgoing or decaying wave; E may be complex."""
    c = (2 * t + U_lead - E) / (2 * t)
    s = cmath.sqrt(1 - c * c)
    p, m = c + 1j * s, c - 1j * s
    if abs(abs(p) - abs(m)) < 1e-12:              # propagating wave
        return p if p.imag > 0 else m
    return 1 / (p if abs(p) > abs(m) else m)


def transmission(E, U, t, U_left=0.0, U_right=0.0, fixed_sigma=None):
    """Transmission from one column of G, by tridiagonal elimination."""
    if fixed_sigma is None:
        sig_l = -t * bloch_factor(E, U_left, t)
        sig_r = -t * bloch_factor(E, U_right, t)
    else:
        sig_l = sig_r = fixed_sigma
    bands = np.full((3, len(U)), t, dtype=complex)
    bands[1] = E - 2 * t - np.asarray(U)
    bands[1, 0] -= sig_l
    bands[1, -1] -= sig_r
    source = np.zeros(len(U), dtype=complex)
    source[0] = 1
    column = solve_banded((1, 1), bands, source)
    return 4 * sig_l.imag * sig_r.imag * abs(column[-1])**2


def lattice_formula(E, V, N, t):
    """Closed lattice result for a rectangular barrier or well."""
    ck, cq = 1 - E / (2 * t), 1 - (E - V) / (2 * t)
    if abs(1 - cq * cq) < 1e-13:
        ratio2 = float(N * N)
    else:
        q = cmath.acos(cq)
        ratio2 = ((cmath.sin(N * q) / cmath.sin(q))**2).real
    return 1 / (1 + (V / (2 * t))**2 * ratio2 / (1 - ck * ck))


def wave_recursion(E, U, t, U_left=0.0, U_right=0.0):
    """Transmission from the Schroedinger recursion, without G."""
    kl = np.arccos(1 - (E - U_left) / (2 * t))
    kr = np.arccos(1 - (E - U_right) / (2 * t))
    here, right = 1.0 + 0j, np.exp(1j * kr)
    for u in list(U[::-1]) + [U_left]:
        here, right = (2 * t + u - E) / t * here - right, here
    incident = (here - np.exp(1j * kl) * right) / (-2j * np.sin(kl))
    return np.sin(kr) / np.sin(kl) / abs(incident)**2


# ---- lead self-energy against an iterated, very long lead ----
for E in (-0.5, 0.3, 2.0, 3.7, 4.5):
    z, sigma = E + 0.02j, 0j
    for _ in range(5000):
        sigma = 1 / (z - 2 - sigma)
    assert abs(sigma + bloch_factor(z, 0.0, 1.0)) < 1e-10
    jump = bloch_factor(E + 1e-9j, 0.0, 1.0) - bloch_factor(E, 0.0, 1.0)
    assert abs(jump) < 1e-7
for ka in (0.2, 1.1, 2.6):                        # Gamma = velocity / a
    E = 2 * (1 - np.cos(ka))
    slope = (2 * np.cos(ka - 1e-5) - 2 * np.cos(ka + 1e-5)) / 2e-5
    assert abs(2 * bloch_factor(E, 0.0, 1.0).imag - slope) < 1e-8

# ---- uniform wire: unit transmission in the band, none outside ----
uniform_error = 0.0
for N in (2, 7, 40, 200):
    for E in np.linspace(0.004, 3.996, 201):
        uniform_error = max(uniform_error,
                            abs(transmission(E, np.zeros(N), 1.0) - 1))
    assert transmission(-0.1, np.zeros(N), 1.0) < 1e-20
    assert transmission(4.1, np.zeros(N), 1.0) < 1e-20
assert uniform_error < 1e-9
assert transmission(0.3, np.zeros(9), 1.0, 0.0, 0.5) < 1e-20

# ---- rectangular barriers and wells: three separate roads ----
rng = np.random.default_rng(4)
barrier_error = 0.0
for N in (2, 3, 7, 40):
    for _ in range(60):
        E, V = rng.uniform(0.05, 3.95), rng.uniform(-3, 3)
        solved = transmission(E, np.full(N, V), 1.0)
        assert np.isclose(solved, wave_recursion(E, np.full(N, V), 1.0),
                          rtol=1e-7, atol=0)
        barrier_error = max(barrier_error,
                            abs(solved / lattice_formula(E, V, N, 1.0) - 1))
    top = transmission(0.5, np.full(N, 0.5), 1.0)  # energy at barrier top
    assert np.isclose(top, lattice_formula(0.5, 0.5, N, 1.0), rtol=1e-9)
assert barrier_error < 1e-7

# ---- Green-function identities, unequal leads, irregular potential ----
N, E, UL, UR = 12, 0.7, 0.1, -0.2
U = rng.uniform(-0.3, 0.6, N)
H = np.diag(2 + U) - np.eye(N, k=1) - np.eye(N, k=-1)
S_l, S_r = np.zeros((N, N), complex), np.zeros((N, N), complex)
S_l[0, 0] = -bloch_factor(E, UL, 1.0)
S_r[-1, -1] = -bloch_factor(E, UR, 1.0)
G = np.linalg.inv(E * np.eye(N) - H - S_l - S_r)
Gam_l, Gam_r = -2 * S_l.imag, -2 * S_r.imag
assert np.allclose(1j * (G - G.conj().T), G @ (Gam_l + Gam_r) @ G.conj().T)
T_dense = np.trace(Gam_l @ G @ Gam_r @ G.conj().T).real
T_banded = transmission(E, U, 1.0, UL, UR)
R_dense = abs(1j * Gam_l[0, 0] * G[0, 0] - 1)**2
assert abs(T_dense - T_banded) < 1e-11
assert abs(T_banded - wave_recursion(E, U, 1.0, UL, UR)) < 1e-11
assert abs(R_dense + T_dense - 1) < 1e-11
# uniform-wire Green function
ka = np.arccos(1 - E / 2)
S0 = np.zeros((N, N), complex)
S0[0, 0] = S0[-1, -1] = -bloch_factor(E, 0.0, 1.0)
G0 = np.linalg.inv(E * np.eye(N) - (H - np.diag(U)) - S0)
dist = abs(np.subtract.outer(np.arange(N), np.arange(N)))
assert np.allclose(G0, np.exp(1j * ka * dist) / (2j * np.sin(ka)))

# ---- device inputs: rough typical values for an InGaAs nanowire ----
m_bulk, gap, wire = 0.042, 0.75, 10.0
V, L, N, E_F, temperature = 0.30, 8.0, 40, 0.10, 300.0
edge_length, drain_bias, mobility = 1.0, 0.30, 2000.0
kT = sc.k * temperature / sc.e


def subband(n_y, n_z):
    """Parabolic confinement energy, two-band energy, edge mass."""
    gamma = HB / m_bulk * (np.pi / wire)**2 * (n_y**2 + n_z**2)
    root = np.sqrt(1 + 4 * gamma / gap)
    return gamma, gap * (root - 1) / 2, m_bulk * root


gamma1, e1, m = subband(1, 1)
gamma2, e2, m2 = subband(1, 2)


def two_band_energy(k):
    """Upper eigenvalue of the two-band matrix in the first subband."""
    coupling = np.sqrt(gap * (HB * k * k / m_bulk + gamma1))
    return np.linalg.eigvalsh([[0, coupling], [coupling, -gap]])[-1]


assert abs(two_band_energy(0.0) - e1) < 1e-12
assert np.isclose(HB * 0.02**2 / (two_band_energy(0.02) - e1), m, rtol=1e-3)

a = L / N
t = HB / (m * a * a)
barrier = np.full(N, V)
T_solver = transmission(E_F, barrier, t)
T_formula = lattice_formula(E_F, V, N, t)
assert np.isclose(T_solver, T_formula, rtol=1e-8)
ka = np.arccos(1 - E_F / (2 * t))
kappa_a = np.arccosh(1 + (V - E_F) / (2 * t))

kappa = np.sqrt(m * (V - E_F) / HB)
T_cont = 1 / (1 + V**2 * np.sinh(kappa * L)**2 / (4 * E_F * (V - E_F)))
grid_N = (10, 20, 40, 80)
grid_T = [transmission(E_F, np.full(n, V), HB / (m * (L / n)**2))
          for n in grid_N]
grid_err = [x / T_cont - 1 for x in grid_T]
assert 3.8 < grid_err[1] / grid_err[2] < 4.2
assert 3.8 < grid_err[2] / grid_err[3] < 4.2

E_res = V + 2 * t * (1 - np.cos(np.pi / N))
T_res = transmission(E_res, barrier, t)
assert abs(T_res - 1) < 1e-9
scan = np.linspace(0.05, 0.30, 251)
T_bad = min(transmission(E, np.zeros(N), t, fixed_sigma=-1j * t)
            for E in scan)
assert T_bad < 0.5


def thermal_weight(E, fermi):
    return 1 / (4 * kT * np.cosh((E - fermi) / (2 * kT))**2)


def thermal_average(T_of_E, fermi):
    """Thermal mean of T, and its part from energies below V."""
    step = 1e-3
    E = (np.arange(900) + 0.5) * step
    part = np.array([T_of_E(x) for x in E]) * thermal_weight(E, fermi) * step
    return part.sum(), part[E < V].sum()


mean_T, mean_below = thermal_average(lambda E: transmission(E, barrier, t),
                                     E_F)
check = sum(quad(lambda E: lattice_formula(E, V, N, t)
                 * thermal_weight(E, E_F), lo, hi, epsabs=0, epsrel=1e-8,
                 limit=200)[0] for lo, hi in ((0, V), (V, 0.9)))
assert np.isclose(mean_T, check, rtol=1e-3)       # midpoint-rule error
G_quantum = 2 * sc.e**2 / sc.h * 1e6              # microsiemens


# ---- neglected effects ----
def matched_barrier(k, q, m_lead, m_barrier):
    """Continuum T with psi and psi'/mass continuous at both edges."""
    v, w, ph = k / m_lead, q / m_barrier, cmath.exp(1j * q * L)
    M = np.array([[1, -1, -1, 0], [-v, -w, w, 0],
                  [0, ph, 1 / ph, -1], [0, w * ph, -w / ph, -v]])
    return abs(np.linalg.solve(M, np.array([-1, -v, 0, 0], complex))[3])**2


def two_band_T(E):
    lead, bar = e1 + E, e1 + E - V
    k2, q2 = [(x * (1 + x / gap) - gamma1) * m_bulk / HB for x in (lead, bar)]
    return matched_barrier(np.sqrt(k2), cmath.sqrt(q2),
                           1 + lead / gap, 1 + bar / gap)


k_F = np.sqrt(m * E_F / HB)
assert np.isclose(matched_barrier(k_F, 1j * kappa, 1, 1), T_cont, rtol=1e-8)
k_two = np.sqrt(((e1 + E_F) * (1 + (e1 + E_F) / gap) - gamma1) * m_bulk / HB)
assert abs(two_band_energy(k_two) - e1 - E_F) < 1e-11
T_two = two_band_T(E_F)
mean_two, _ = thermal_average(two_band_T, E_F)

pad = 75                                          # 15 nm on each side
x = (np.arange(N + 2 * pad) - (N + 2 * pad - 1) / 2) * a
soft = V / 2 * (np.tanh((x + L / 2) / (2 * edge_length))
                - np.tanh((x - L / 2) / (2 * edge_length)))
T_soft = transmission(E_F, soft, t)
mean_soft, _ = thermal_average(lambda E: transmission(E, soft, t), E_F)
ramp = V - drain_bias * (np.arange(N) + 0.5) / N
T_bias = transmission(E_F, ramp, t, 0.0, -drain_bias)
assert np.isclose(T_bias, wave_recursion(E_F, ramp, t, 0.0, -drain_bias),
                  rtol=1e-7)
t2 = HB / (m2 * a * a)
mean_2, _ = thermal_average(lambda E: transmission(E, barrier, t2),
                            E_F - (e2 - e1))
speed = np.sqrt(2 * E_F * sc.e / (m * sc.m_e))
free_path = speed * mobility * 1e-4 * m * sc.m_e / sc.e * 1e9

# ---- output ----
print(f"uniform wire, largest |T-1|: {uniform_error:.1e}")
print(f"barriers and wells, largest relative error: {barrier_error:.1e}")
print(f"irregular wire, unequal leads: T = {T_dense:.6f}, R = {R_dense:.6f}")
print(f"hand case t=1 N=2 E=2 V=1: T = "
      f"{transmission(2.0, np.ones(2), 1.0):.6f}")
print(f"bulk mass: {m_bulk} m_e; gap: {gap} eV; wire width: {wire} nm")
print(f"first subband energy above bulk edge: {e1:.4f} eV")
print(f"transport mass at subband edge: {m:.5f} m_e")
print(f"barrier height: {V} eV; length: {L} nm; sites: {N}")
print(f"Fermi level: {E_F} eV; temperature: {temperature} K; kT: {kT:.5f} eV")
print(f"grid spacing a: {a:.3f} nm; hopping t: {t:.4f} eV")
print(f"ka: {ka:.6f}; kappa a: {kappa_a:.6f}; N kappa a: {N*kappa_a:.5f}")
print(f"V/(2t): {V/(2*t):.6e}")
print(f"sin(ka): {np.sin(ka):.6f}; sinh(kappa a): {np.sinh(kappa_a):.6f}")
print(f"sinh(N kappa a): {np.sinh(N*kappa_a):.4f}")
print(f"T at Fermi level, solver: {T_solver:.6e}")
print(f"T at Fermi level, lattice formula: {T_formula:.6e}")
print(f"T at Fermi level, continuum: {T_cont:.6e}")
for n, T_n, err in zip(grid_N, grid_T, grid_err):
    print(f"a = {L/n:.1f} nm: T = {T_n:.5e}, error {100*err:+.3f} %")
print(f"first resonance above barrier: {E_res:.5f} eV, T = {T_res:.8f}")
print(f"uniform wire, constant self-energy -it, lowest T "
      f"(0.05-0.30 eV): {T_bad:.5f}")
print(f"conductance quantum 2e^2/h: {G_quantum:.4f} uS")
print(f"thermal mean of T: {mean_T:.4e}")
print(f"conductance at 300 K: {G_quantum*mean_T:.5f} uS")
print(f"conductance in zero-temperature limit: {G_quantum*T_solver:.5f} uS")
print(f"share carried below barrier top: {100*mean_below/mean_T:.1f} %")
print(f"two-band T at Fermi level: {T_two:.4e}, ratio {T_two/T_cont:.3f}")
print(f"two-band 300 K conductance ratio: {mean_two/mean_T:.3f}")
print(f"soft edges, decay length {edge_length} nm: T = {T_soft:.4e}, "
      f"ratio {T_soft/T_solver:.3f}")
print(f"soft barrier peak: {soft.max():.4f} eV")
print(f"soft-edge 300 K conductance ratio: {mean_soft/mean_T:.3f}")
print(f"drain bias {drain_bias} V: T = {T_bias:.4e}, "
      f"ratio {T_bias/T_solver:.2f}")
print(f"next subband pair: {e2-e1:.4f} eV higher, mass {m2:.5f} m_e")
print(f"next pair's share relative to first: {200*mean_2/mean_T:.3f} %")
print(f"mobility (rough): {mobility:.0f} cm2/Vs; "
      f"mean free path: {free_path:.1f} nm")
print(f"L/(L+path), nearly twice the backscattering estimate: {100*L/(L+free_path):.1f} %")
print(f"barrier valence edge relative to source subband: "
      f"{V-gap-e1:.4f} eV")
print("success")
```

Output:

```
uniform wire, largest |T-1|: 5.4e-14
barriers and wells, largest relative error: 7.6e-14
irregular wire, unequal leads: T = 0.662028, R = 0.337972
hand case t=1 N=2 E=2 V=1: T = 0.800000
bulk mass: 0.042 m_e; gap: 0.75 eV; wire width: 10.0 nm
first subband energy above bulk edge: 0.1493 eV
transport mass at subband edge: 0.05872 m_e
barrier height: 0.3 eV; length: 8.0 nm; sites: 40
Fermi level: 0.1 eV; temperature: 300.0 K; kT: 0.02585 eV
grid spacing a: 0.200 nm; hopping t: 16.2196 eV
ka: 0.078540; kappa a: 0.110987; N kappa a: 4.43948
V/(2t): 9.248061e-03
sin(ka): 0.078459; sinh(kappa a): 0.111215
sinh(N kappa a): 42.3594
T at Fermi level, solver: 4.959057e-04
T at Fermi level, lattice formula: 4.959057e-04
T at Fermi level, continuum: 4.928940e-04
a = 0.8 nm: T = 5.41798e-04, error +9.922 %
a = 0.4 nm: T = 5.04978e-04, error +2.452 %
a = 0.2 nm: T = 4.95906e-04, error +0.611 %
a = 0.1 nm: T = 4.93646e-04, error +0.153 %
first resonance above barrier: 0.40000 eV, T = 1.00000000
uniform wire, constant self-energy -it, lowest T (0.05-0.30 eV): 0.00485
conductance quantum 2e^2/h: 77.4809 uS
thermal mean of T: 1.2490e-03
conductance at 300 K: 0.09677 uS
conductance in zero-temperature limit: 0.03842 uS
share carried below barrier top: 89.2 %
two-band T at Fermi level: 1.0116e-03, ratio 2.052
two-band 300 K conductance ratio: 1.630
soft edges, decay length 1.0 nm: T = 5.2023e-04, ratio 1.049
soft barrier peak: 0.2892 eV
soft-edge 300 K conductance ratio: 2.561
drain bias 0.3 V: T = 2.0734e-02, ratio 41.81
next subband pair: 0.1659 eV higher, mass 0.07730 m_e
next pair's share relative to first: 0.311 %
mobility (rough): 2000 cm2/Vs; mean free path: 51.7 nm
L/(L+path), nearly twice the backscattering estimate: 13.4 %
barrier valence edge relative to source subband: -0.5993 eV
success
```
